# Racah back-coupling rule for 6j symbols

**Problem.** Three angular momenta $a,b,c$ couple to total $d$. (i) Prove

$$\sum_x(-1)^{p+q+x}(2x+1)\begin{Bmatrix}a&b&x\\c&d&p\end{Bmatrix}\begin{Bmatrix}a&b&x\\d&c&q\end{Bmatrix}=\begin{Bmatrix}a&c&q\\b&d&p\end{Bmatrix}.\tag{1}$$

(ii) Deduce, for $f$ obeying the triangle condition with $a$ and $b$,

$$\sum_x(2x+1)\begin{Bmatrix}a&b&x\\a&b&f\end{Bmatrix}=(-1)^{2f}.\tag{2}$$

(iii) Apply (1) to a triangle of three spins 1.

The sums run in unit steps over all $x$ for which the triads in the symbols satisfy the triangle conditions.

## Premises and conventions

**P1.** Clebsch–Gordan coefficients are real and follow the Condon–Shortley convention. The transformation from product states to coupled states is unitary. Exchanging the order of coupling gives
$$|(j_1j_2)j\,m\rangle=(-1)^{j_1+j_2-j}\,|(j_2j_1)j\,m\rangle .$$
The exponent is an integer. The order inside the brackets is the order of coupling; each spin keeps its own state space.

**P2.** The 6j symbol is defined by the recoupling coefficient
$$\langle((j_1j_2)j_{12}\,j_3)J|(j_1(j_2j_3)j_{23})J\rangle=(-1)^{j_1+j_2+j_3+J}\sqrt{(2j_{12}+1)(2j_{23}+1)}\begin{Bmatrix}j_1&j_2&j_{12}\\j_3&J&j_{23}\end{Bmatrix}.$$
The symbol is zero unless the triads $(j_1j_2j_{12})$, $(j_{12}j_3J)$, $(j_2j_3j_{23})$ and $(j_1j_{23}J)$ each satisfy the triangle condition and have an integer sum.

**P3.** A 6j symbol is unchanged when its columns are permuted, and when the upper and lower entries are interchanged in two columns.

The projection $M$ is omitted in P2 because the overlap does not depend on it. Indeed, $J_-$ leaves the intermediate quantum numbers unchanged and multiplies each normalized state by the same factor $N=\sqrt{(J+M)(J-M+1)}$. For two coupling schemes $A$ and $B$,
$$\langle A;M-1|B;M-1\rangle=\frac{\langle A;M|J_+J_-|B;M\rangle}{N^2}=\langle A;M|B;M\rangle .$$

## Part (i): the back-coupling rule

### Step 1. Three bases of one space

Let spins 1, 2, 3 have the quantum numbers $a,b,c$, and let the total be $J=d$ with fixed $M$. Define
$$|A_x\rangle=|((ab)x\,c)d\rangle,\qquad |B_p\rangle=|(a(bc)p)d\rangle,\qquad |C_q\rangle=|((ac)q\,b)d\rangle .$$
These are the couplings (12)3, 1(23) and (13)2.

The state $B_p$ requires the triads $(bcp)$ and $(adp)$; the state $C_q$ requires $(acq)$ and $(bdq)$. If one of these four triads fails, the right side of (1) vanishes, since these are its four triads. The left side then vanishes too: $(bcp)$ and $(adp)$ belong to its first symbol, $(acq)$ and $(bdq)$ to its second. Equation (1) then reads $0=0$.

Now let all four triads hold. Both $|B_p\rangle$ and $|C_q\rangle$ lie in the space with total quantum numbers $d,M$. By the unitarity in P1, the states $|A_x\rangle$ form an orthonormal basis of that space. Inserting it gives
$$\langle C_q|B_p\rangle=\sum_x\langle C_q|A_x\rangle\langle A_x|B_p\rangle .\tag{3}$$

### Step 2. The overlap of (12)3 with 1(23)

P2 applies directly, with $j_1=a$, $j_2=b$, $j_3=c$:
$$\langle A_x|B_p\rangle=(-1)^{a+b+c+d}\sqrt{(2x+1)(2p+1)}\begin{Bmatrix}a&b&x\\c&d&p\end{Bmatrix}.\tag{4}$$

### Step 3. The overlap of (12)3 with (13)2

Two exchanges bring the states to the form required by P2:
$$|A_x\rangle=(-1)^{a+b-x}|((ba)x\,c)d\rangle,\qquad |C_q\rangle=(-1)^{q+b-d}|(b(ac)q)d\rangle .$$
P2 with $j_1=b$, $j_2=a$, $j_3=c$ contributes the phase $(-1)^{a+b+c+d}$. The total exponent is
$$(a+b-x)+(q+b-d)+(a+b+c+d)=2a+3b+c+q-x .$$
Interchanging the first two columns of the resulting symbol, by P3, gives
$$\langle C_q|A_x\rangle=(-1)^{2a+3b+c+q-x}\sqrt{(2x+1)(2q+1)}\begin{Bmatrix}a&b&x\\d&c&q\end{Bmatrix}.\tag{5}$$
The order in the bracket is immaterial because the overlap is real.

### Step 4. The overlap of (13)2 with 1(23)

One exchange suffices:
$$|B_p\rangle=(-1)^{b+c-p}|(a(cb)p)d\rangle .$$
P2 with $j_1=a$, $j_2=c$, $j_3=b$ then gives
$$\langle C_q|B_p\rangle=(-1)^{a+2b+2c+d-p}\sqrt{(2q+1)(2p+1)}\begin{Bmatrix}a&c&q\\b&d&p\end{Bmatrix}.\tag{6}$$

### Step 5. Composition

Insert (4), (5) and (6) in (3). The square roots on the right multiply to $(2x+1)\sqrt{(2p+1)(2q+1)}$, and the nonzero factor $\sqrt{(2p+1)(2q+1)}$ cancels. The exponent on the right is
$$(2a+3b+c+q-x)+(a+b+c+d)=3a+4b+2c+d+q-x .$$
Subtracting the exponent in (6) leaves
$$2a+2b+p+q-x=(p+q+x)+2(a+b-x).$$
Since $a+b-x$ is an integer, the last term is even and drops out of the phase. The remaining phase is $(-1)^{p+q+x}$, which proves (1). $\blacksquare$

## Part (ii): the sum rule

### Step 6. A symbol with a zero entry

Two further Condon–Shortley relations are used:
$$\langle b\,m\,b\,{-m}|0\,0\rangle=\frac{(-1)^{b-m}}{\sqrt{2b+1}},$$
$$\langle x\,\mu\,b\,{-m}|a\,M\rangle=(-1)^{b-m}(-1)^{a+b-x}\sqrt{\frac{2a+1}{2x+1}}\;\langle a\,M\,b\,m|x\,\mu\rangle,\qquad \mu=M+m .$$
Let $(abx)$ be an allowed triad. Expanding in product states,
$$\langle((ab)x\,b)a|(a(bb)0)a\rangle=\sum_m\langle a\,M\,b\,m|x\,\mu\rangle\langle x\,\mu\,b\,{-m}|a\,M\rangle\frac{(-1)^{b-m}}{\sqrt{2b+1}} .$$
The two factors $(-1)^{b-m}$ multiply to 1, because $b-m$ is an integer. Hence the overlap is
$$(-1)^{a+b-x}\sqrt{\frac{2a+1}{(2x+1)(2b+1)}}\;\sum_m\langle a\,M\,b\,m|x\,\mu\rangle^2 .$$

The last sum is a diagonal element of the partial trace, over $b$, of the projector on total $x$. This partial trace commutes with all rotations of $a$, so by Schur's lemma it is a multiple of the identity. Its trace is $2x+1$ on a space of dimension $2a+1$, and the sum equals $(2x+1)/(2a+1)$. The overlap becomes
$$(-1)^{a+b-x}\sqrt{\frac{2x+1}{(2a+1)(2b+1)}} .$$
P2 writes the same overlap as $(-1)^{2a+2b}\sqrt{2x+1}$ times the symbol. Since $2(a+b-x)$ is even,
$$\begin{Bmatrix}a&b&x\\b&a&0\end{Bmatrix}=\frac{(-1)^{a+b+x}}{\sqrt{(2a+1)(2b+1)}} .\tag{7}$$

### Step 7. Specialization

Set $c=a$, $d=b$, $q=0$, $p=f$ in (1). The second symbol on the left is (7). On the right, interchanging upper and lower entries in columns 2 and 3 gives
$$\begin{Bmatrix}a&a&0\\b&b&f\end{Bmatrix}=\begin{Bmatrix}a&b&f\\b&a&0\end{Bmatrix}=\frac{(-1)^{a+b+f}}{\sqrt{(2a+1)(2b+1)}} .$$
After cancelling the common square root,
$$\sum_x(-1)^{f+x}(-1)^{a+b+x}(2x+1)\begin{Bmatrix}a&b&x\\a&b&f\end{Bmatrix}=(-1)^{a+b+f}.$$
Division by the right side leaves $(-1)^{2x}$ under the sum. Because $x-f$ is an integer, $(-1)^{2x}=(-1)^{2f}$, which can be taken outside. Equation (2) follows. $\blacksquare$

## Part (iii): a triangle of Ni²⁺ spins

**Model.** Three Ni²⁺ ions form a triangle in a model nickel-oxide memory layer. Each is assigned spin $S=1$ without an orbital part, and the total spin is $J=1$. Thus $a=b=c=d=1$, and each pair spin can be 0, 1 or 2.

**Question.** The pair (13) is prepared with spin $q=1$. What is the probability of finding spin $p=2$ on the pair (23)?

**Cyclic relabelling.** Define the matrices
$$K_{xp}=\sqrt{(2x+1)(2p+1)}\begin{Bmatrix}1&1&x\\1&1&p\end{Bmatrix},\qquad D=\mathrm{diag}(1,-1,1).$$
Equation (1), multiplied by $\sqrt{(2p+1)(2q+1)}$, reads $KDK=DKD$. By (4), $K$ is the real overlap matrix of two orthonormal bases, so it is orthogonal; by P3 it is symmetric. Hence $K^2=1$.

Relabelling $1\to2\to3\to1$ takes (12)3 to (23)1. Since $|(1(23)p)J\rangle=(-1)^p|((23)p\,1)J\rangle$ here, the relabelling matrix is $U=KD$. Then
$$U^3=(KDK)(DKD)=(DKD)(DKD)=DK^2D=1 .$$
Three cyclic relabellings restore the initial coupling, signs included.

**Numbers.** For $p=2$, $q=1$ the terms of (1) are:

| $x$ | first symbol | second symbol | $(-1)^{p+q+x}(2x+1)$ | term |
|---|---|---|---|---|
| 0 | 0.333 | −0.333 | $-1$ | 0.111 |
| 1 | 0.167 | 0.167 | $+3$ | 0.0833 |
| 2 | 0.0333 | 0.167 | $-5$ | −0.0278 |

The terms add up to 0.167. The symbol on the right of (1), evaluated directly, is 0.167, in agreement.

The phase in (6) is $+1$ for these values, so
$$\langle C_1|B_2\rangle=\sqrt{15}\begin{Bmatrix}1&1&1\\1&1&2\end{Bmatrix}.$$
This amplitude is 0.645. In the cyclic order (31) instead of (13), the prepared state changes sign because $(-1)^{1+1-1}=-1$; the probability is unaffected.

**Answer.** The probability of spin 2 on the pair (23) is **0.417**.